\section*{Threshold voltage and low-field mobility from linear-region transistor current}

\section{The problem}

An n-channel silicon transistor is measured at a small fixed drain voltage $V_D=50$ mV, with source and body grounded. Its channel has width $W=10\,\mu$m and length $L=2\,\mu$m, and its gate oxide is 4 nm of SiO$_2$. The total series resistance, $R=40\ \Omega$, is known separately and is shared equally between source and drain. The drain current $I$ is sampled every 50 mV in gate voltage $V_G$. The transconductance $g_m=\partial I/\partial V_G$ is the central difference of neighbouring samples. Five of the seventeen points are:

\begin{center}
\begin{tabular}{ccc}
$V_G$ (V) & $I$ ($\mu$A) & $g_m$ ($\mu$A/V)\\
0.75 & 16.0369 & 55.4405\\
0.95 & 26.5364 & 49.7295\\
1.15 & 35.9810 & 44.8575\\
1.35 & 44.5220 & 40.6681\\
1.55 & 52.2832 & 37.0392
\end{tabular}
\end{center}

The data are synthetic. They were computed from a channel whose mobility falls with the local inversion charge as
\begin{equation}
\mu=\frac{\mu_0}{1+\theta q},
\label{local}
\end{equation}
where $Cq$ is the magnitude of the inversion charge per area, $C$ is the gate capacitance per area, and $q$ is therefore a voltage. This is first-order mobility attenuation. The charge follows the strong-inversion law
\begin{equation}
q=V_G-V_T-mV,
\label{charge}
\end{equation}
where $V$ is the local channel potential. The bulk-charge factor $m=1.289$ exceeds one because a higher channel potential also widens the depletion layer, whose charge takes part of the gate's field.

Find the threshold voltage $V_T$, the low-field mobility $\mu_0$ and the coefficient $\theta$. Determine how $\theta$ and $R$ affect the ratio $I/\sqrt{g_m}$, and under what conditions the answer holds.

The algebra is in atomic units ($\hbar=m_e=e=4\pi\varepsilon_0=1$, with $e$ the magnitude of the electron charge), so that $C=\kappa/(4\pi t)$ for an oxide of relative permittivity $\kappa$ and thickness $t$. For the example, with $\kappa=3.9$, this is $C=0.8633\ \mu$F/cm$^2$.

\section{First estimate by scaling}

Charge scales with overdrive. If mobility were constant, current would do so too:
\begin{equation}
I\approx\beta V_D u,\qquad \beta=\frac{W}{L}\mu_0C,\qquad
u=V_G-V_T-\frac{mV_D}{2}.
\label{scale}
\end{equation}
The last term appears because the mean channel potential is $V_D/2$. In this estimate $g_m=\beta V_D$ and $I/g_m=u$. At the middle point, $V_G=1.15$ V,
\begin{align}
u&\approx\frac{35.981}{44.858}\ \text{V}=0.802\ \text{V},\\
V_T&\approx1.150-0.802-0.032=0.316\ \text{V},\\
\mu_0&\approx\frac{g_mL}{WCV_D}
=\frac{44.858\times10^{-6}\times0.2}{0.8633\times10^{-6}\times0.05}
=208\ \text{cm}^2/\text{Vs}.
\end{align}
This is the tangent construction: the tangent to $I(V_G)$ is extended to zero current.

The table shows that the estimate is crude, since $g_m$ is not constant. Its fractional rate of fall, averaged over the window and referred to the middle value, is
\begin{equation}
s=\frac{55.441-37.039}{44.858\times0.8\ \text{V}}=0.513\ \text{V}^{-1}.
\end{equation}
Suppose that $g_m$ rises linearly at this rate on the way back to $u=0$. Then its value at overdrive $u'$ is $g_m[1+s(u-u')]$, and integration from 0 to $u$ gives
\begin{equation}
\frac{I}{g_m}=u+\frac{s u^2}{2}.
\end{equation}
With $I/g_m=0.802$ V the positive root is $u=0.683$ V. The threshold moves to $1.150-0.683-0.032=0.435$ V. The transconductance at $u=0$ is larger than at the middle point by the factor $1+su=1.350$, which raises the mobility to 281 cm$^2$/Vs. Attenuation therefore matters at the level of 0.1 V in threshold and tens of per cent in mobility, and its functional form has to be used.

\section{Exact solution of the attenuated model}

\subsection{The current}

Current is charge per length times drift velocity, $I=W\,Cq\,\mu\,dV/dx$, and it is the same at every $x$ along the channel. The resistive drops put the channel ends at $V=IR/2$ and $V=V_D-IR/2$. Integration over the length gives
\begin{equation}
I=\beta\int_{IR/2}^{V_D-IR/2}\frac{q}{1+\theta q}\,dV .
\label{integral}
\end{equation}
The midpoint of this interval is $V_D/2$ for every $R$, because the two drops are equal. There $q=u$, as defined in (\ref{scale}). For small $V_D$ the integrand may be replaced by its midpoint value:
\begin{equation}
I=\frac{\beta u\,(V_D-IR)}{1+\theta u}.
\label{implicit}
\end{equation}

The replacement has a known cost. The function $f(q)=q/(1+\theta q)$ has $f''=-2\theta/(1+\theta q)^3$, and its average over a charge interval of width $mV_D$ differs from $f(u)$ by $f''(u)m^2V_D^2/24$ at leading order. Without resistance, the exact current therefore differs from the midpoint value by the relative amount
\begin{equation}
\frac{\delta I}{I}=-\frac{\theta m^2V_D^2}{12\,u(1+\theta u)^2}.
\label{mid}
\end{equation}
It is second order in $V_D$ and largest at low overdrive. If the mobility is taken to depend on the mean charge from the start, (\ref{implicit}) holds without this error. What follows is exact for (\ref{implicit}).

Multiply (\ref{implicit}) by $1+\theta u$ and collect the terms in $I$:
\begin{equation}
I\,(1+\theta u+\beta Ru)=\beta V_Du .
\end{equation}
Hence
\begin{equation}
I=\frac{\beta V_Du}{1+\Theta u},\qquad \Theta=\theta+\beta R .
\label{current}
\end{equation}
A constant series resistance acts as additional first-order attenuation.

\subsection{The ratio}

At fixed $V_D$, $du/dV_G=1$, and the quotient rule gives
\begin{equation}
g_m=\beta V_D\,\frac{(1+\Theta u)-\Theta u}{(1+\Theta u)^2}
=\frac{\beta V_D}{(1+\Theta u)^2}.
\label{gm}
\end{equation}
Attenuation divides the current by $1+\Theta u$ and the transconductance by the square of that factor. For $u>0$ the positive root gives
\begin{equation}
Y\equiv\frac{I}{\sqrt{g_m}}
=\frac{\beta V_Du}{1+\Theta u}\,\frac{1+\Theta u}{\sqrt{\beta V_D}}
=S\,u,\qquad S=\sqrt{\beta V_D}.
\label{Y}
\end{equation}
Neither $\theta$ nor $R$ remains, which proves the invariance within this model. The line $Y(V_G)$ reaches zero at $V_0=V_T+mV_D/2$, slightly above the threshold.

The reciprocal current shows why the cancellation occurs. From (\ref{current}),
\begin{equation}
\frac1I=\frac{1}{S^2u}+\frac{\Theta}{S^2},\qquad
\frac{1}{Y^2}=\frac{g_m}{I^2}=-\frac{d}{dV_G}\frac1I .
\label{inverse}
\end{equation}
First-order attenuation adds a constant to $1/I$, and the derivative removes it. The argument also runs backwards. If $Y=Su$ is given, integration of $-d(1/I)/du=1/(S^2u^2)$ yields $1/I=1/(S^2u)+\text{constant}$, which is the form (\ref{current}). A straight $Y$ with its zero at $u=0$ therefore implies first-order attenuation, provided that the charge is linear in $V_G$. It does not reveal how much of the attenuation comes from mobility and how much from resistance. It constrains only the whole denominator, and $R$ must not depend on $V_G$: a resistance falling linearly from 45 to 35 $\Omega$ across the window acts as a negative second-order term, lowering the fitted threshold by about 4 mV and the mobility by about 2\% while bending $Y$ by only about 0.5\%.

\subsection{The numbers}

The values of $Y$ at the two ends of the window are $2.15380\times10^{-3}$ and $8.59075\times10^{-3}$ (A\,V)$^{1/2}$. The line through them agrees with the least-squares line through all seventeen points to the digits used here:
\begin{align}
S&=\frac{(8.59075-2.15380)\times10^{-3}}{0.80}
=8.046\times10^{-3}\ (\text{A/V})^{1/2},\\
V_0&=0.75-\frac{2.1538}{8.0462}=0.4823\ \text{V},\\
V_T&=0.4823-0.0322=0.450\ \text{V},\\
\mu_0&=\frac{S^2L}{WCV_D}
=\frac{64.74\times10^{-6}\times0.2}{0.8633\times10^{-6}\times0.05}
=300\ \text{cm}^2/\text{Vs}.
\end{align}
In atomic units these results are $V_T=0.01654$ and $\mu_0=7051$.

For the attenuation, the root of (\ref{gm}) gives $1/\sqrt{g_m}=(1+\Theta u)/S$, which is also a straight line. Its end values are 134.30 and 164.31 (V/A)$^{1/2}$, so
\begin{equation}
\Theta=S\,\frac{164.31-134.30}{0.80}=0.302\ \text{V}^{-1}.
\end{equation}
Since $\beta R=S^2R/V_D=0.052$ V$^{-1}$, the mobility part is $\theta=0.250$ V$^{-1}$. This last step requires $R$. One transistor supplies $\Theta$ alone. Other small drain voltages do not help, because $\Theta=\theta+\beta R$ does not depend on $V_D$.

The data were generated with $V_T=0.450$ V, $\mu_0=300$ cm$^2$/Vs and $\theta=0.250$ V$^{-1}$. The recovery is not circular, because the currents came from the integral (\ref{integral}), with the resistive drops found by a root search, and not from (\ref{current}). Over the window the two differ by at most 0.027\% of the current. Equation (\ref{mid}) predicts 0.028\% at the lowest point.

\subsection{Gate step and noise}

A finite gate step $h$ replaces the derivative by a difference. Write $D=1+\Theta u$. Over the common denominator, the numerator of the difference of $u/(1+\Theta u)$ is
\begin{equation}
(u+h)(D-\Theta h)-(u-h)(D+\Theta h)=2h(D-\Theta u)=2h .
\end{equation}
The measured transconductance is therefore $\beta V_D/(D^2-\Theta^2h^2)$, and $Y$ is reduced by the factor $\sqrt{1-(\Theta h/D)^2}$. For $h=50$ mV this is a reduction of 0.01\% at the lowest point.

A smaller step would reduce this error but amplify the noise in each $g_m$, which contains a current difference divided by $2h$. Over a fixed window the extra points cancel most of this in the scatter of the fit, but the square root turns the noise into a bias: for the noise level below, about 2 mV in $V_T$ and 1\% in $\mu_0$ at $h=10$ mV. With independent random errors of 0.1\% (standard deviation) on every current, 400 repetitions gave a scatter of 2.3 mV in $V_T$ and 2.6 cm$^2$/Vs in $\mu_0$. At this noise level the random error far exceeds the error of the finite step.

\section{Comparison of estimate and solution}

The solution explains the errors of the tangent. Dividing (\ref{current}) by (\ref{gm}) gives $I/g_m=u(1+\Theta u)$, so the tangent meets zero current at
\begin{equation}
V_G-\frac{I}{g_m}=V_0-\Theta u^2,
\end{equation}
and its slope corresponds to the mobility $\mu_0/(1+\Theta u)^2$. At the middle point $u=0.668$ V. The threshold is too low by $0.302\times0.668^2=0.135$ V, and the mobility is too low by the factor $1.2015^2=1.444$. These account for the first values, 0.316 V and 208 cm$^2$/Vs. The threshold error grows as $u^2$, so a tangent taken further above threshold does worse.

The corrected estimate, 0.435 V and 281 cm$^2$/Vs, is much closer. It still falls short because (\ref{gm}) is convex in $u$: a straight extrapolation of $g_m$ back to $u=0$ lies below the true curve, except within a few tens of millivolts of the middle point, where the averaged slope $s$ slightly exceeds the local one.

The invariance can also be seen directly in the data. With $V_T$, $\mu_0$ and $V_D$ held fixed, going from $\theta=R=0$ to $\theta=0.5$ V$^{-1}$ and $R=80\ \Omega$ lowers the current at $V_G=1.55$ V by 39\%. The ratio $Y$ changes by at most 0.09\% over the window. For the stronger attenuation, the finite step lowers $Y$ by about 0.03\% at the lowest point. The remaining 0.06\% is comparable with the midpoint error of the current there, which (\ref{mid}) puts at about 0.05\%. The two need not be equal, because $Y$ also contains the slope of the current.

\section{Where the straight line fails}

The reciprocal form (\ref{inverse}) extends readily to other current laws. In each case below, attenuation of first order still drops out.

\paragraph{Second-order attenuation.} Let the denominator of (\ref{current}) be $1+\Theta u+\theta_2u^2$. Then $1/I$ gains the term $\theta_2u/S^2$, and
\begin{equation}
\frac1{Y^2}=\frac{1}{S^2}\left(\frac1{u^2}-\theta_2\right),\qquad
Y=\frac{Su}{\sqrt{1-\theta_2u^2}},
\end{equation}
valid while $\theta_2u^2<1$, that is, while $g_m>0$. For positive $\theta_2$ the curve bends upward. With $\theta_2=0.05$ V$^{-2}$, a straight fit over the same window gives a threshold 14 mV too high and a mobility 7.6\% too high. This value is only illustrative. The effective field here is 0.6 to 0.9 MV/cm, where the empirical electron mobility $540/[1+(E_{\rm eff}/0.9\ \text{MV/cm})^{1.85}]$ cm$^2$/Vs corresponds to $\theta_2\approx0.14$ V$^{-2}$, and the errors are then about 38 mV and 23\%. That law also gives $\mu_0\approx420$ cm$^2$/Vs and $\theta\approx0.38$ V$^{-1}$, larger than the values of the example, and the 23\% refers to its own $\mu_0$.

\paragraph{A constant in the denominator.} If the denominator is $1+k+\Theta u$, then $Y=Su/\sqrt{1+k}$. The line stays straight, and the fit returns $\mu_0/(1+k)$ without any sign of trouble. The velocity law $v=\mu E/(1+\mu E/v_s)$ with $E=V_D/L$ gives $k=\mu_0V_D/(Lv_s)$. For $v_s=10^7$ cm/s this lowers the fitted mobility by 0.75\%. The size depends on the law: for $v=\mu E/[1+(\mu E/v_s)^2]^{1/2}$, the form usually taken for electrons in silicon, the shift is of order $k^2$, about 0.003\%.

\paragraph{A nonlinear charge law.} For a general mean charge $q(V_G)$ and $I=S^2q/(1+\Theta q)$,
\begin{equation}
\frac{1}{Y^2}=\frac{1}{S^2q^2}\frac{dq}{dV_G},\qquad
Y=\frac{Sq}{\sqrt{dq/dV_G}} .
\end{equation}
Attenuation still cancels, but $Y$ now reports the charge law, which need not be straight. This is the important case for real transistors. The law (\ref{charge}) fixes the surface potential at its threshold value, whereas in a real channel it continues to rise slowly. A classical charge-sheet calculation for a body doping of $7\times10^{17}$ cm$^{-3}$ puts it 122 mV above the threshold value at $V_G=1.15$ V. Part of each gate step is spent on this rise, so $dq/dV_G<1$. Fitted over the same window, such data give a threshold 86 mV above the one defined by the surface potential, and a mobility 14\% too low. These numbers use Boltzmann statistics and the charge at $V=0$. The Fermi level at the surface in fact lies some tens of meV above the band edge; Fermi--Dirac statistics raise the 122 mV to about 133 mV and the mobility error to about 16\%.

\section{The model beside a real transistor}

The parameters are rough typical values for a silicon transistor with a 4 nm oxide, and none is far from that regime. The doping quoted above, with a gate whose work function lies at the silicon conduction-band edge, gives a classical threshold of 0.447 V, close to the value used. Quantisation of the inversion layer raises the threshold by roughly 90 mV at this doping, so the agreement is only to that level.

Such a device breaks the assumptions on the charge strongly. The departure of its mobility from first order, discussed above, can shift the fitted mobility by a comparable amount in the opposite direction. The two threshold errors, however, have the same sign: the charge-sheet law and the empirical mobility together give a threshold about 110 mV too high. Besides the rise of the surface potential, the inversion layer has a quantum-mechanical mean depth of about 1.4 nm in a variational estimate with only the lowest subband filled (about 1.5 nm with the higher subbands occupied at 300 K), and a polysilicon gate doped to $10^{20}$ cm$^{-3}$ is depleted over about 0.7 nm in the depletion approximation (an equivalent 0.8 nm when the degeneracy of the gate is included). Together these lower the capacitance by roughly 15--16\% at the middle of the window. Since $\mu_0$ is obtained by dividing by $C$, using the bare oxide value makes the mobility too low by about that amount. These estimates were made separately and overlap in part, so they should not simply be added.

Other effects are smaller or of another kind. The oxide field at $V_G=1.55$ V, 4.0 MV/cm at mid-channel and 4.1 MV/cm at the source end, is below a rough breakdown field of 10 MV/cm, and the estimated tunnelling current, of order $10^{-17}$ A and uncertain by some two orders of magnitude either way through the assumed oxide mass, is negligible beside the drain current. At 358 K the parameters themselves change: the threshold falls by about 42 mV with the gap held fixed (about 47 mV if the gap shrinks with temperature), and the mobility by about 23\% if it follows a $T^{-1.5}$ law.

Finally, $\mu_0$ is the mobility that (\ref{local}) extrapolates to zero charge. Near threshold, scattering by charged impurities is poorly screened and the actual mobility can lie below it. The 300 cm$^2$/Vs found here is a parameter for strong inversion, not a mobility measured at threshold. The numerical output below lists the inputs and the separate estimates.

\section*{Computed results}
\begin{verbatim}
W, L, oxide: 10000, 2000, 4.0 nm
Input VT 0.450 V, VD 0.050 V, mu0 300.0 cm2/Vs
Input theta 0.250 /V, R 40.0 ohm, T 300 K
Relative permittivity: oxide 3.9, silicon 11.7
Doping 7.0e+17 /cm3, ni 1.0e+10 /cm3
C = 0.8633 uC/(V cm2), beta = 1294.92 uA/V2
Bulk factor m = 1.2889, m*VD/2 = 32.22 mV
beta*R = 0.05180 /V, Theta = 0.30180 /V
Largest error of closed current law = 0.0273 %
VG (V), I (uA), gm (uA/V), Y (1e-3 sqrt(A V))
0.75 16.0369 55.4405 2.15380
0.95 26.5364 49.7295 3.76301
1.15 35.9810 44.8575 5.37224
1.35 44.5220 40.6681 6.98148
1.55 52.2832 37.0392 8.59075
I at 1.10 and 1.20 V: 33.7099, 38.1957 uA
Fit of Y: slope 8.04618 1e-3 sqrt(A/V), zero 0.48232 V
Recovered VT = 0.45010 V = 0.016541 a.u.
Recovered mu0 = 299.976 cm2/Vs = 7051.0 a.u.
Recovered Theta 0.30182 /V, theta 0.25003 /V
No attenuation to doubled theta and R: I at 1.55 V falls 39.19 %
Same change: largest change of Y = 0.0924 %
Tangent at 1.15 V (u = 0.6678 V): VT 0.3157 V, mu 207.85 cm2/Vs
Noise 0.1 %: scatter VT 2.26 mV, mu0 2.58 cm2/Vs
Neglected effects, each sized separately:
Surface potential beyond 2phiF at 1.15 V: 122.4 mV
Charge-sheet data: VT error +86.3 mV, mu0 error -14.34 %
theta2 = 0.05 /V2: VT error +13.8 mV, mu0 error +7.64 %
Velocity saturation (vsat 1e+07 cm/s): mu0 error -0.75 %
Silicon masses: normal 0.916, in-plane 0.19 electron masses
Quantum layer mean depth 1.429 nm, equivalent oxide 0.476 nm
Gate doping 1e+20 /cm3: depletion 0.651 nm, oxide equiv. 0.217 nm
Capacitance loss from these two = 14.8 %
One-subband Fermi level above edge = 8.8 meV
Oxide / quantum capacitance = 5.81 %
Largest oxide field 4.02 MV/cm (rough breakdown 10 MV/cm)
Tunnel barrier 3.1 eV, mass 0.4, attempt rate 1e+13 /s
Gate tunnelling current estimate = 2.0e-17 A
Threshold from doping, band-edge gate = 0.4466 V
At 358 K: VT shift -41.5 mV, mobility -23.3 % (T^-1.5 law)
\end{verbatim}
